**Order dependence in the differential scheme for a three-phase film**

The program shows that the final volume fractions of matrix, air and particles do not fix the relative permittivity k in the differential effective-medium scheme for spheres. Here phi is a final volume fraction, v is the fraction of the current composite replaced in one stage, and "first" means smaller in size. The program asserts that the dilute-sphere law agrees with a numerical field solution, and that the closed stage formula agrees with direct integration of the replacement process. It also asserts the symbolic formula for exchanging two small additions, its sign at small loading, and the independence of order for parallel and series averages. For 200 random addition protocols, it asserts that k lies between the pores-first and particles-first values. For 50 % matrix (k = 2.9), 30 % air and 20 % particles (k = 9.5), the output gives 2.8595 with pores first and 2.9888 with particles first. Further lines size the effects of size distribution, shape, electrode layers, moisture, temperature and uncertain inputs. Replacing air by separate spheres of water in 1 % of the film volume shifts k by about 0.1, which is comparable with the gap between the two orders. The shift depends on where the water sits: modelled as a continuous layer of bulk water on the pore walls, the same amount would raise k much more. In pores of 10 nm radius, however, that layer would be only about 0.11 nm thick, less than the size of a water molecule, so the layer model shows the sensitivity to location and is not a realistic estimate.

## Numerical verification

```python
# RESULT UNDER TEST: in the differential effective-medium scheme for spheres,
# the final composition of a three-phase film does not fix its permittivity.
# For k_pore < k_matrix <= k_particle, pores first gives the lowest value,
# particles first the highest, and all other addition protocols lie between.
# Symbols: k = relative permittivity; phi = final volume fraction;
# v = fraction of the current composite replaced in one stage;
# tau = accumulated replacement, -ln(1-v) for one stage;
# u = phi_pore/(1-phi_particle), w = phi_particle/(1-phi_pore).
# "First" means much smaller in size, not earlier in the fabrication process.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, c as light_speed
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

K_AIR, K_MATRIX, K_PART = 1.0, 2.9, 9.5
PHI_AIR, PHI_PART = 0.30, 0.20
PHI_MATRIX = 1 - PHI_AIR - PHI_PART


def sphere_rate(ki, k):
    return 3*k*(ki-k)/(ki+2*k)


def one_stage(k0, ki, v):
    """Closed implicit solution for replacement of a fraction v."""
    if ki == k0 or v <= 0:
        return k0

    def residual(k):
        return (ki-k)/(ki-k0)*(k0/k)**(1/3) - (1-v)
    return brentq(residual, k0, ki, xtol=1e-14, rtol=1e-14)


def film_k(k0, additions, stage=one_stage):
    """Additions are (permittivity, FINAL fraction), smallest first."""
    k = k0
    for n, (ki, phi) in enumerate(additions):
        later = sum(item[1] for item in additions[n+1:])
        k = stage(k, ki, phi/(1-later))
    return k


def both_orders(km=K_MATRIX, kh=K_PART, pa=PHI_AIR, ph=PHI_PART,
                stage=one_stage):
    return (film_k(km, [(K_AIR, pa), (kh, ph)], stage),
            film_k(km, [(kh, ph), (K_AIR, pa)], stage))


def integrate_process(rate, stages, k0=K_MATRIX):
    """Integrate replacement itself; each stage is (shares, v)."""
    state = np.array([0.0, 0.0, k0])
    for shares, v in stages:
        def slope(_, y):
            dk = (shares[0]*rate(K_AIR, y[2])
                  + shares[1]*rate(K_PART, y[2]))
            return [shares[0]-y[0], shares[1]-y[1], dk]
        sol = solve_ivp(slope, (0, -np.log(1-v)), state,
                        method="DOP853", rtol=1e-11, atol=1e-12)
        assert sol.success
        state = sol.y[:, -1]
    return state


k_pores_first, k_parts_first = both_orders()
gap = k_pores_first-k_parts_first
v_air_first = PHI_AIR/(1-PHI_PART)
v_part_first = PHI_PART/(1-PHI_AIR)
AIR, PART = (1.0, 0.0), (0.0, 1.0)
pores_stages = [(AIR, v_air_first), (PART, PHI_PART)]
parts_stages = [(PART, v_part_first), (AIR, PHI_AIR)]

# Dilute law: solve the dipole part of div(k grad V)=0 for a unit sphere.
# V=f(r)cos(theta); a logarithmic grid puts a cell face on the surface.


def computed_inner_field(ki, k, cells=4000):
    faces = np.linspace(-np.log(100), np.log(100), cells+1)
    h = faces[1]-faces[0]
    x = (faces[:-1]+faces[1:])/2
    local_k = np.where(x < 0, ki, k)
    link = 2*local_k[:-1]*local_k[1:]/(local_k[:-1]+local_k[1:])
    link *= np.exp(faces[1:-1])/h
    outer_link = 2*k*np.exp(faces[-1])/h
    diag = -2*local_k*np.exp(x)*h
    diag[:-1] -= link
    diag[1:] -= link
    diag[-1] -= outer_link
    band = np.zeros((3, cells))
    band[0, 1:], band[1], band[2, :-1] = link, diag, link
    rhs = np.zeros(cells)
    rhs[-1] = -outer_link*np.exp(faces[-1])
    f = solve_banded((1, 1), band, rhs)
    probe = np.argmin(abs(x-np.log(0.4)))
    return f[probe]/np.exp(x[probe])


field_errors = []
for ki in (K_AIR, K_PART):
    numerical_rate = (ki-K_MATRIX)*computed_inner_field(ki, K_MATRIX)
    field_errors.append(abs(numerical_rate/sphere_rate(ki, K_MATRIX)-1))
# Grid and finite outer radius limit this calculation to about 1e-5.
assert max(field_errors) < 2e-4

# Closed stages against direct integration, including final composition.
process_errors = []
for stages, closed in ((pores_stages, k_pores_first),
                       (parts_stages, k_parts_first)):
    end = integrate_process(sphere_rate, stages)
    process_errors.append(np.max(abs(end-[PHI_AIR, PHI_PART, closed])))
assert max(process_errors) < 1e-8
together_share = PHI_AIR/(PHI_AIR+PHI_PART)
together = integrate_process(
    sphere_rate, [((together_share, 1-together_share), 1-PHI_MATRIX)])
assert np.allclose(together[:2], [PHI_AIR, PHI_PART], atol=1e-9)
assert k_pores_first < together[2] < k_parts_first

# Parallel and series averages really are independent of order.
parallel_mean = PHI_MATRIX*K_MATRIX+PHI_AIR*K_AIR+PHI_PART*K_PART
series_mean = 1/(PHI_MATRIX/K_MATRIX+PHI_AIR/K_AIR+PHI_PART/K_PART)
for rate, mean in ((lambda ki, k: ki-k, parallel_mean),
                   (lambda ki, k: k*(ki-k)/ki, series_mean)):
    for stages in (pores_stages, parts_stages):
        assert abs(integrate_process(rate, stages)[2]-mean) < 1e-8

# Symbolic difference around a small cell in the u,w rectangle.
u, w, q, a, b = sp.symbols("u w q a b", positive=True)
m_air = (1-w)/((1-u)*(1-u*w))
m_part = (1-u)/((1-w)*(1-u*w))
fa, fb = sphere_rate(a, q), sphere_rate(b, q)
cell = (sp.diff(m_part, u)*fb+m_air*m_part*fa*sp.diff(fb, q)
        - sp.diff(m_air, w)*fa-m_air*m_part*fb*sp.diff(fa, q))
order_formula = (18*q**2*(a-q)*(b-q)*(b-a)
                 / ((a+2*q)**2*(b+2*q)**2))
assert sp.cancel(sp.together(cell-order_formula/(1-u*w)**2)) == 0
order_coefficient = sp.lambdify((q, a, b), order_formula, "math")


def fractions(uu, ww):
    d = 1-uu*ww
    return np.array([uu*(1-ww)/d, ww*(1-uu)/d])


def walk(points, k0):
    """Follow axis-parallel segments and track composition by replacement."""
    k, phi = k0, fractions(*points[0])
    for old, new in zip(points[:-1], points[1:]):
        v = 1-(1-fractions(*new).sum())/(1-fractions(*old).sum())
        adds_air = new[0] != old[0]
        k = one_stage(k, K_AIR if adds_air else K_PART, v)
        phi = phi*(1-v)
        phi[0 if adds_air else 1] += v
    return k, phi


# A finite small cell away from the origin tests the same law numerically.
u0, w0, step, k_start = 0.20, 0.15, 1e-3, 3.0
corner = (u0+step, w0+step)
k1, _ = walk([(u0, w0), (u0+step, w0), corner], k_start)
k2, _ = walk([(u0, w0), (u0, w0+step), corner], k_start)
cell_number = (k1-k2)/step**2
cell_law = order_coefficient(k_start, K_AIR, K_PART)/(1-u0*w0)**2
# The neglected next order is proportional to the step, 0.001.
assert abs(cell_number/cell_law-1) < 0.01

# Small loadings, including a matrix above both inclusions: sign reverses.
small = 1e-3
small_ratios = []
for km in (K_MATRIX, 12.0):
    low, high = both_orders(km=km, pa=small, ph=small)
    ratio = (low-high)/small**2
    coefficient = order_coefficient(km, K_AIR, K_PART)
    small_ratios.append(ratio)
    assert abs(ratio/coefficient-1) < 0.02
assert small_ratios[0] < 0 < small_ratios[1]

# Random monotone protocols must stay between the two extreme orders.
rng = np.random.default_rng(4)
random_values = []
for _ in range(200):
    us = np.r_[np.sort(rng.random(4))*v_air_first, v_air_first]
    ws = np.r_[np.sort(rng.random(4))*v_part_first, v_part_first]
    points = [(0.0, 0.0)]
    for uu, ww in zip(us, ws):
        points += [(uu, points[-1][1]), (uu, ww)]
    value, phi = walk(points, K_MATRIX)
    assert np.allclose(phi, [PHI_AIR, PHI_PART], atol=1e-12)
    assert k_pores_first-1e-11 <= value <= k_parts_first+1e-11
    random_values.append(value)

# Three-phase Hashin-Shtrikman bounds.
phases = [(K_MATRIX, PHI_MATRIX), (K_AIR, PHI_AIR), (K_PART, PHI_PART)]
bounds = [1/sum(p/(k+2*ref) for k, p in phases)-2*ref
          for ref in (K_AIR, K_PART)]
assert bounds[0] < k_pores_first < k_parts_first < bounds[1]

# Special cases and the error of swapping stage fractions unchanged.
same_low, same_high = both_orders(kh=K_MATRIX)
assert same_low < same_high-1e-4
equal_low, equal_high = both_orders(kh=K_AIR)
assert abs(equal_low-equal_high) < 1e-11
swapped = integrate_process(sphere_rate,
                            [(PART, PHI_PART), (AIR, v_air_first)])
assert abs(swapped[0]-PHI_AIR) > 0.01

# Porosity inferred from a pores-first film by assuming particles first.
wrong_porosity = brentq(
    lambda p: both_orders(pa=p)[1]-k_pores_first, PHI_AIR, 0.65)

# Sizes of neglected effects, for the example's own composition.


def garnett_stage(k, ki, v):
    contrast = (ki-k)/(ki+2*k)
    return k*(1+2*v*contrast)/(1-v*contrast)


mg = both_orders(stage=garnett_stage)
assert mg[0] < mg[1]
aspect = 2.0
ecc = np.sqrt(1-1/aspect**2)
long_factor = (1-ecc**2)/ecc**2*(np.arctanh(ecc)/ecc-1)
axis_factors = [long_factor]+2*[(1-long_factor)/2]


def spheroid_rate(ki, k):
    return sum((ki-k)*k/(k+n*(ki-k)) for n in axis_factors)/3


spheroid = [integrate_process(spheroid_rate, s)[2]
            for s in (pores_stages, parts_stages)]
assert spheroid[0] < spheroid[1]

thickness, large_radius = 1000e-9, 10e-9
layer_share = 2*large_radius/thickness
layered = []
for first, v1, last, v2 in (
        (K_AIR, v_air_first, K_PART, PHI_PART),
        (K_PART, v_part_first, K_AIR, PHI_AIR)):
    edge = one_stage(K_MATRIX, first, v1)
    core = one_stage(edge, last, v2/(1-layer_share))
    layered.append(1/(layer_share/edge+(1-layer_share)/core))

K_WATER, PHI_WATER = 80.0, 0.01
wet = (film_k(K_MATRIX, [(K_AIR, PHI_AIR-PHI_WATER),
                         (K_WATER, PHI_WATER), (K_PART, PHI_PART)]),
       film_k(K_MATRIX, [(K_PART, PHI_PART),
                         (K_AIR, PHI_AIR-PHI_WATER),
                         (K_WATER, PHI_WATER)]))
TEMP_COEFF, TEMP_RISE = 1e-4, 100.0
warm_factor = 1+TEMP_COEFF*TEMP_RISE
warm = both_orders(km=K_MATRIX*warm_factor, kh=K_PART*warm_factor)
matrix_shift = both_orders(km=K_MATRIX+0.1)[0]-k_pores_first
particle_shift = both_orders(kh=1.1*K_PART)[0]-k_pores_first
voltage, frequency = 10.0, 10e9
applied = voltage/thickness
pole_factor = 3*K_PART/(K_PART+2*k_pores_first)
small_pore_factor = 3*K_MATRIX/(K_AIR+2*K_MATRIX)
local_field = applied*pole_factor*small_pore_factor
pore_voltage = (applied*3*k_parts_first/(K_AIR+2*k_parts_first)
                * 2*large_radius)
phase = 2*np.pi*frequency*np.sqrt(k_parts_first)*large_radius/light_speed


def cap(k):
    return epsilon_0*k/thickness*1e5  # F/m2 to nF/cm2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Relative permittivities k and fractions are dimensionless")
show("Matrix k (rough)", K_MATRIX, digits=1)
show("Air k", K_AIR, digits=1)
show("Particle k (rough)", K_PART, digits=1)
show("Final air fraction", PHI_AIR, digits=2)
show("Final particle fraction", PHI_PART, digits=2)
show("Final matrix fraction", PHI_MATRIX, digits=2)
show("Air stage fraction if first", v_air_first)
show("Particle stage fraction if first", v_part_first)
show("k after air stage, pores first",
     one_stage(K_MATRIX, K_AIR, v_air_first))
show("k after particle stage, particles first",
     one_stage(K_MATRIX, K_PART, v_part_first))
show("Final k, pores first", k_pores_first)
show("Final k, particles first", k_parts_first)
show("Final k, added together", together[2])
show("Gap, pores first minus particles first", gap)
show("Gap relative to pores-first k", 100*gap/k_pores_first, "%", 2)
show("Order coefficient C at matrix k",
     order_coefficient(K_MATRIX, K_AIR, K_PART))
show("Small-loading estimate of gap", PHI_AIR*PHI_PART
     * order_coefficient(K_MATRIX, K_AIR, K_PART))
show("Small-loading gap/(phi phi), matrix k=12", small_ratios[1])
print(f"Range of 200 random protocols: {min(random_values):.4f}"
      f" to {max(random_values):.4f}")
print(f"Hashin-Shtrikman bounds: {bounds[0]:.4f} to {bounds[1]:.4f}")
show("Parallel average k", parallel_mean)
show("Series average k", series_mean)
show("Gap when particles have matrix k", same_low-same_high)
print(f"Swapped stages, air and particle fractions: "
      f"{swapped[0]:.4f}, {swapped[1]:.4f}")
show("Air fraction inferred with wrong order", wrong_porosity)
for test_k in (20.0, 80.0):
    lo, hi = both_orders(kh=test_k)
    print(f"Particle k={test_k:.0f}: pores first {lo:.4f}, "
          f"particles first {hi:.4f}, gap {lo-hi:.4f}")
show("Film thickness", thickness*1e9, "nm", 0)
show("Capacitance per area, pores first", cap(k_pores_first), "nF/cm2")
show("Capacitance per area, particles first", cap(k_parts_first), "nF/cm2")
print(f"Maxwell Garnett stages, two orders: {mg[0]:.4f}, {mg[1]:.4f}")
print(f"Prolate aspect {aspect:.0f}, two orders: "
      f"{spheroid[0]:.4f}, {spheroid[1]:.4f}")
show("Large inclusion radius", large_radius*1e9, "nm", 0)
print(f"Electrode layers, two orders: {layered[0]:.4f}, {layered[1]:.4f}")
show("Water k (rough)", K_WATER, digits=0)
show("Water fraction replacing air", PHI_WATER, digits=2)
print(f"k shift by water spheres, two orders: {wet[0]-k_pores_first:.4f}, "
      f"{wet[1]-k_parts_first:.4f}")
print(f"Temperature rise {TEMP_RISE:.0f} K, "
      f"rough coefficient {TEMP_COEFF:.0e} 1/K")
print(f"k shift by heating, two orders: {warm[0]-k_pores_first:.4f}, "
      f"{warm[1]-k_parts_first:.4f}")
show("Pores-first k shift, matrix k +0.1", matrix_shift)
show("Pores-first k shift, particle k +10%", particle_shift)
show("Applied voltage", voltage, "V", 0)
show("Applied field", applied/1e8, "MV/cm", 3)
show("Low local-field estimate (final-k host)", local_field/1e8, "MV/cm", 3)
show("Voltage across a large pore", pore_voltage, "V", 3)
print(f"Phase across large radius at {frequency/1e9:.0f} GHz: "
      f"{phase:.2e} rad")
print(f"Largest relative error of dilute law: {max(field_errors):.1e}")
print(f"Largest error of integrated process: {max(process_errors):.1e}")
print("no test failed")
```

Running it gives:

```
Relative permittivities k and fractions are dimensionless
Matrix k (rough): 2.9
Air k: 1.0
Particle k (rough): 9.5
Final air fraction: 0.30
Final particle fraction: 0.20
Final matrix fraction: 0.50
Air stage fraction if first: 0.3750
Particle stage fraction if first: 0.2857
k after air stage, pores first: 2.0595
k after particle stage, particles first: 4.1763
Final k, pores first: 2.8595
Final k, particles first: 2.9888
Final k, added together: 2.9231
Gap, pores first minus particles first: -0.1293
Gap relative to pores-first k: -4.52 %
Order coefficient C at matrix k: -1.4907
Small-loading estimate of gap: -0.0894
Small-loading gap/(phi phi), matrix k=12: 0.8614
Range of 200 random protocols: 2.8669 to 2.9692
Hashin-Shtrikman bounds: 2.5572 to 3.2972
Parallel average k: 3.6500
Series average k: 2.0265
Gap when particles have matrix k: -0.0045
Swapped stages, air and particle fractions: 0.3750, 0.1250
Air fraction inferred with wrong order: 0.3554
Particle k=20: pores first 3.2649, particles first 3.5892, gap -0.3243
Particle k=80: pores first 3.7642, particles first 4.5561, gap -0.7919
Film thickness: 1000 nm
Capacitance per area, pores first: 2.5318 nF/cm2
Capacitance per area, particles first: 2.6463 nF/cm2
Maxwell Garnett stages, two orders: 2.8348, 2.9850
Prolate aspect 2, two orders: 2.8822, 2.9918
Large inclusion radius: 10 nm
Electrode layers, two orders: 2.8559, 2.9838
Water k (rough): 80
Water fraction replacing air: 0.01
k shift by water spheres, two orders: 0.0992, 0.1082
Temperature rise 100 K, rough coefficient 1e-04 1/K
k shift by heating, two orders: 0.0227, 0.0251
Pores-first k shift, matrix k +0.1: 0.0580
Pores-first k shift, particle k +10%: 0.0547
Applied voltage: 10 V
Applied field: 0.100 MV/cm
Low local-field estimate (final-k host): 0.240 MV/cm
Voltage across a large pore: 0.257 V
Phase across large radius at 10 GHz: 3.62e-06 rad
Largest relative error of dilute law: 1.2e-05
Largest error of integrated process: 6.2e-13
no test failed
```
